**Bond-centred muonium: a node, a polarized pair and a dipolar field**

The program tests a three-centre model in which the unpaired orbital $u=(h_1-h_2)/\sqrt2$ vanishes at the muon. The muon spin population is $\rho=-4t^2(K_{gu}-K_{su})/\Delta^3$ to first order, where $t$ is the hybrid–muon hopping, $\Delta$ the bonding–antibonding gap, and $K_{gu}$ and $K_{su}$ the competing exchange energies. Assertions compare this formula with exact diagonalization, including a case where the sign reverses, and check the level-order condition and the strong-repulsion limit $-1/3$. The dipolar formula for a spherical spin cloud is compared with direct quadrature. For the cluster H₃Si–Mu–SiH₃, the program asserts that the contact vanishes in restricted B3LYP and is negative in unrestricted B3LYP, with positive dipolar coupling $T$ in both. The output gives a contact of about −311 MHz and $T$ of about 113 MHz for the unrestricted static cluster, both well above the rough magnitudes known for silicon. It also shows that averaging over zero-point motion along the bond changes the contact to about −208 MHz.

## Check in Python

```python
"""
Bond-centred muonium: two Si hybrids h1, h2 and a muon 1s orbital s, three electrons.
Results under test:
  the unpaired orbital u=(h1-h2)/sqrt2 has a node at the muon (no direct contact term);
  exchange polarization of the bonding pair gives, to first order in the
  interactions, the muon spin population
      rho = -4 t^2 (K_gu - K_su) / Delta^3,   Delta = sqrt(delta^2 + 8 t^2),
      K_gu=(U_h-V_hh)/2, K_su = muon-hybrid exchange, delta = e_s - e_h + tau;
  the dipolar coupling T = C <P2(cos)/r^3> stays positive along the bond.
t: hybrid-muon hopping, -tau: direct hybrid-hybrid hopping, C: dipolar constant.
Hyperfine tensor: A_par = A_s + 2T, A_perp = A_s - T.
A hydrogen-terminated cluster H3Si-Mu-SiH3 tests the same causes ab initio.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.special import gammainc
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
pc = sc.physical_constants
bohr = pc['Bohr radius'][0]
hartree_eV = pc['Hartree energy in eV'][0]
mass_ratio = pc['muon mass'][0] / sc.m_e
g_e = abs(pc['electron g factor'][0])
mu_B = pc['Bohr magneton'][0]
mu_muon = abs(pc['muon mag. mom.'][0])


def show(label, value, unit, fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}")


# ---------- coupling constants ----------
C_si = sc.mu_0 / (4 * np.pi) * g_e * mu_B * 2 * mu_muon / sc.h   # Hz m^3
C_au = C_si / bohr**3 / 1e6                                      # MHz bohr^3
free_density = 1 / (np.pi * (1 + 1 / mass_ratio)**3)             # bohr^-3
A_free = 8 * np.pi / 3 * C_au * free_density
show('dipolar constant C', C_si * 1e27 / 1e6, 'MHz nm^3', '.5f')
show('free muonium contact coupling', A_free, 'MHz', '.1f')

# ---------- one-electron three-centre problem; site order h1, muon, h2 ----------


def one_body(t1, t2, tau, e_s):
    return np.array([[0, t1, -tau], [t1, e_s, t2], [-tau, t2, 0]], float)


rng = np.random.default_rng(4)
outcomes = set()
for _ in range(300):
    t, tau, e_s = rng.uniform(0.3, 4), rng.uniform(0, 4), rng.uniform(-6, 6)
    vectors = np.linalg.eigh(one_body(-t, -t, tau, e_s))[1]
    middle_is_odd = abs(vectors[0, 1] + vectors[2, 1]) < 1e-7
    assert middle_is_odd == (tau * (tau - e_s) < t * t)
    outcomes.add(bool(middle_is_odd))
assert outcomes == {True, False}
# displaced muon: unequal hoppings; for tau = 0 and equal hybrid levels the middle
# orbital keeps its node on the muon
displaced = np.linalg.eigh(one_body(-5.0, -3.0, 0.0, -2.0))[1][:, 1]
assert abs(displaced[1]) < 1e-12
assert abs(displaced[0] / displaced[2] + 3.0 / 5.0) < 1e-12

# ---------- exact diagonalization of the interacting three-electron problem ----------
lower, parity, unit2 = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)


def annihilator(k):
    out = np.eye(1)
    for j in range(6):
        out = np.kron(out, parity if j < k else lower if j == k else unit2)
    return out


ann = [annihilator(k) for k in range(6)]
E_spin = [[[ann[2*p+s].T @ ann[2*q+s] for s in (0, 1)] for q in range(3)]
          for p in range(3)]
E = [[E_spin[p][q][0] + E_spin[p][q][1] for q in range(3)] for p in range(3)]
n_up = sum(np.diag(E_spin[p][p][0]) for p in range(3))
n_dn = sum(np.diag(E_spin[p][p][1]) for p in range(3))
muon_spin = np.diag(E_spin[1][1][0] - E_spin[1][1][1])


def solve(t, tau, e_s, U_h, U_s, V_hh, V_hs, X, scale=1.0):
    """Muon spin and energy of the lowest S_z = 1/2 state, and quartet energy."""
    U = np.array([U_h, U_s, U_h]) * scale
    V = np.array([[0, V_hs, V_hh], [V_hs, 0, V_hs], [V_hh, V_hs, 0]]) * scale
    g = np.zeros((3, 3, 3, 3))
    for i in range(3):
        g[i, i, i, i] = U[i]
        for j in range(3):
            if i != j:
                g[i, i, j, j] = V[i, j]
    for i, j in ((0, 1), (1, 0), (1, 2), (2, 1)):
        g[i, j, i, j] = g[i, j, j, i] = X * scale
    h = one_body(t, t, tau, e_s) - np.diag(U / 2 + V.sum(1))
    H = sum(h[p, q] * E[p][q] for p in range(3) for q in range(3))
    for p, q, r, s in np.argwhere(g != 0):
        pair = E[p][q] @ E[r][s] - (E[p][s] if q == r else 0)
        H = H + 0.5 * g[p, q, r, s] * pair
    half = np.where((n_up == 2) & (n_dn == 1))[0]
    full = np.where((n_up == 3) & (n_dn == 0))[0]
    energy, vec = np.linalg.eigh(H[np.ix_(half, half)])
    return vec[:, 0]**2 @ muon_spin[half], energy[0], H[full[0], full[0]]


def first_order(t, tau, e_s, U_h, V_hh, X):
    gap = np.sqrt((e_s + tau)**2 + 8 * t * t)
    return -4 * t * t * ((U_h - V_hh) / 2 - X) / gap**3


for U_h, V_hh, X, tau in ((8, 4, 1, 0.0), (9, 3, 0.5, 0.6), (8, 4, 3, 0.3)):
    args = (-4.0, tau, -2.0, U_h, 12.0, V_hh, 6.0, X)
    slope = (solve(*args, scale=1e-3)[0] - solve(*args, scale=-1e-3)[0]) / 2e-3
    formula = first_order(-4.0, tau, -2.0, U_h, V_hh, X)
    assert abs(slope - formula) < 1e-4 * abs(formula)
    assert (slope < 0) == ((U_h - V_hh) / 2 > X)
strong = solve(-4.0, 0.0, -2.0, 2000.0, 2000.0, 0.0, 0.0, 0.0)[0]
assert abs(strong + 1 / 3) < 1e-3

t0, tau0, es0, Uh0, Us0, Vhh0, Vhs0, X0 = -4.0, 0.5, -2.0, 8.0, 12.0, 4.0, 6.0, 1.0
rho_first = first_order(t0, tau0, es0, Uh0, Vhh0, X0)
rho_exact, e_doublet, e_quartet = solve(t0, tau0, es0, Uh0, Us0, Vhh0, Vhs0, X0)
assert e_doublet < e_quartet and rho_exact < 0
for name, val in (('hopping t', t0), ('direct hopping size tau', tau0),
                  ('muon level e_s - e_h', es0), ('hybrid repulsion U_h', Uh0),
                  ('muon repulsion U_s', Us0), ('hybrid-hybrid V_hh', Vhh0),
                  ('hybrid-muon V_hs', Vhs0), ('muon-hybrid exchange K_su', X0),
                  ('exchange K_gu', (Uh0 - Vhh0) / 2),
                  ('bonding-antibonding gap Delta',
                   np.sqrt((es0 + tau0)**2 + 8 * t0**2))):
    show('model ' + name, val, 'eV', '.3f')
show('model muon spin, first order', rho_first, '(fraction)')
show('model muon spin, exact diagonalization', rho_exact, '(fraction)')
show('model contact, first order', rho_first * A_free, 'MHz', '.1f')
show('model contact, exact diagonalization', rho_exact * A_free, 'MHz', '.1f')
show('muon spin at very strong repulsion', strong, '(fraction)')

# ---------- dipolar coupling of a spherical spin cloud centred on Si ----------
R_ang = 1.60
R = R_ang * 1e-10 / bohr
zeta = 4.15 / 3      # Slater-rule exponent of the Si n=3 shell, 1/bohr


def cloud(s):
    return (2 * zeta)**7 / (4 * np.pi * 720) * s**4 * np.exp(-2 * zeta * s)


enclosed = gammainc(7, 2 * zeta * R)
T_point = C_au / R**3
T_cloud = C_au * (enclosed / R**3 - 4 * np.pi / 3 * cloud(R))
cosines, w_cos = np.polynomial.legendre.leggauss(160)
x_r, w_r = np.polynomial.legendre.leggauss(400)
radii, w_r = 12.5 * (x_r + 1), 12.5 * w_r
distance = np.sqrt(radii[:, None]**2 + R**2 - 2 * R * radii[:, None] * cosines)
P2 = (3 * cosines**2 - 1) / 2
T_quad = C_au * 2 * np.pi * np.sum(w_r / radii * (cloud(distance) @ (w_cos * P2)))
assert abs(T_quad - T_cloud) < 1e-3 * T_cloud
show('Si-muon distance', R_ang / 10, 'nm', '.3f')
show('Slater exponent of Si shell', zeta, '1/bohr')
show('spin fraction enclosed within R', enclosed, '(fraction)')
show('T, point spins on Si', T_point, 'MHz', '.1f')
show('T, spherical clouds', T_cloud, 'MHz', '.1f')

# ---------- cluster H3Si-Mu-SiH3 ----------
muon_basis = [[0, [0.08 * 3.2**k, 1.0]] for k in range(8)]
muon_basis += [[1, [0.3, 1.0]], [1, [1.2, 1.0]]]
atom = gto.M(atom=[['H1', (0, 0, 0)]], basis={'H1': muon_basis}, spin=1, verbose=0)
atom_mf = scf.UHF(atom).run()


def contact_density(mol, spin_dm, point=None):
    where = mol.atom_coord(0) if point is None else np.array(point)
    ao = mol.eval_gto('GTOval_sph', where.reshape(1, 3))[0]
    return ao @ spin_dm @ ao


atom_dm = np.asarray(atom_mf.make_rdm1())
basis_density = contact_density(atom, atom_dm[0] - atom_dm[1])
assert 0.9 < basis_density * np.pi < 1.01
to_MHz = A_free / basis_density


def build(shift):
    bond = 1.48
    atoms = [['H1', tuple(shift)], ['Si', (0, 0, R_ang)], ['Si', (0, 0, -R_ang)]]
    for k in range(3):
        phi = 2 * np.pi * k / 3
        side = bond * np.sqrt(8) / 3
        pos = np.array([side*np.cos(phi), side*np.sin(phi), R_ang + bond/3])
        atoms += [['H', tuple(pos)], ['H', tuple(-pos)]]
    return gto.M(atom=atoms, basis={'H1': muon_basis, 'Si': '6-31g*', 'H': '6-31g'},
                 spin=1, verbose=0)


def run(method, mol, start=None, xc='b3lyp'):
    mf = method(mol)
    mf.xc = xc
    mf.grids.level = 1
    mf.conv_tol = 1e-8
    mf.max_cycle = 100
    mf.kernel(dm0=start)
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    return mf.e_tot, dm, dm[0] - dm[1]


def dipolar_tensor(mol, spin_dm):
    """Second derivatives of 1/r at the muon: traceless part and trace."""
    n = mol.nao
    with mol.with_rinv_origin(mol.atom_coord(0)):
        a = mol.intor('int1e_ipiprinv', 9).reshape(3, 3, n, n)
        b = mol.intor('int1e_iprinvip', 9).reshape(3, 3, n, n)
    full = np.einsum('xyij,ij->xy', a + b, spin_dm)
    full = full + np.einsum('xyji,ij->xy', a + b, spin_dm)
    return full - np.eye(3) * np.trace(full) / 3, np.trace(full)


mol0 = build((0, 0, 0))
_, dm_ro, spin_ro = run(dft.ROKS, mol0)
E0, dm_u, spin_u = run(dft.UKS, mol0, dm_ro)
A_ro = to_MHz * contact_density(mol0, spin_ro)
A_u = to_MHz * contact_density(mol0, spin_u)
tensor_ro, _ = dipolar_tensor(mol0, spin_ro)
tensor_u, trace_u = dipolar_tensor(mol0, spin_u)
T_ro, T_u = C_au * tensor_ro[2, 2] / 2, C_au * tensor_u[2, 2] / 2
# node: no contact without polarization; polarization alone makes it negative
assert abs(A_ro) < 1e-4 * A_free
assert -0.1 * A_free < A_u < 0
assert T_ro > 0 and T_u > 0 and 3 * T_u > 0.2 * abs(A_u)
assert abs(tensor_u[0, 0] - tensor_u[1, 1]) < 1e-2 * abs(tensor_u[2, 2])
rho0 = contact_density(mol0, spin_u)
assert abs(trace_u + 4 * np.pi * rho0) < 1e-5 + 1e-4 * abs(rho0)
# independent real-space quadrature of the dipolar average
grid = dft.gen_grid.Grids(mol0)
grid.level = 3
grid.build()
ao = mol0.eval_gto('GTOval_sph', grid.coords)
spin_density = np.einsum('gi,gi->g', ao @ spin_u, ao)
r = np.linalg.norm(grid.coords, axis=1)
kernel = (3 * grid.coords[:, 2]**2 / r**2 - 1) / (2 * r**3)
T_grid = C_au * np.sum(grid.weights * kernel * spin_density)
assert abs(T_grid - T_u) < 0.03 * abs(T_u)

gross = np.einsum('ij,ji->i', spin_u, mol0.intor('int1e_ovlp'))
slices = mol0.aoslice_by_atom()
pop = [gross[s[2]:s[3]].sum() for s in slices]
show('free-atom density in basis / exact', basis_density * np.pi, '(ratio)')
show('cluster contact, restricted B3LYP', A_ro, 'MHz', '.3f')
show('cluster T, restricted B3LYP', T_ro, 'MHz', '.1f')
show('cluster contact A_s, unrestricted B3LYP', A_u, 'MHz', '.1f')
show('cluster T, unrestricted B3LYP', T_u, 'MHz', '.1f')
show('cluster T by real-space quadrature', T_grid, 'MHz', '.1f')
show('cluster A_par', A_u + 2 * T_u, 'MHz', '.1f')
show('cluster A_perp', A_u - T_u, 'MHz', '.1f')
show('contact relative to free muonium', 100 * A_u / A_free, '%', '.2f')
show('anisotropy 3T / |A_s|', 3 * T_u / abs(A_u), '(ratio)', '.2f')
show('Mulliken spin on each Si', pop[1], '(fraction)', '.3f')
show('Mulliken spin on muon', pop[0], '(fraction)', '.3f')

# ---------- size of neglected effects ----------
_, _, spin_pbe = run(dft.UKS, mol0, dm_u, 'pbe')
show('cluster contact with PBE', to_MHz * contact_density(mol0, spin_pbe),
     'MHz', '.1f')
show('cluster T with PBE', C_au * dipolar_tensor(mol0, spin_pbe)[0][2, 2] / 2,
     'MHz', '.1f')
steps_ang = np.array([0.15, 0.30])
rise, contact_change = [], []
for d in steps_ang:
    mol_d = build((0, 0, d))
    E_d, _, spin_d = run(dft.UKS, mol_d, dm_u)
    A_d = to_MHz * contact_density(mol_d, spin_d)
    rise.append(E_d - E0)
    contact_change.append(A_d - A_u)
    show(f'energy rise, muon {d/10:.3f} nm along bond', (E_d - E0) * hartree_eV,
         'eV', '.3f')
    show(f'contact, muon {d/10:.3f} nm along bond', A_d, 'MHz', '.1f')
steps = steps_ang * 1e-10 / bohr
powers = np.column_stack([steps**2, steps**4])
v2, v4 = np.linalg.solve(powers, rise)
a2, a4 = np.linalg.solve(powers, contact_change)
z = np.linspace(-0.5, 0.5, 801) * 1e-10 / bohr
dz = z[1] - z[0]
kinetic = 1 / (2 * mass_ratio * dz**2)
levels, waves = eigh_tridiagonal(2 * kinetic + v2 * z**2 + v4 * z**4,
                                 -kinetic * np.ones(len(z) - 1),
                                 select='i', select_range=(0, 1))
weight = waves[:, 0]**2
show('muon rms zero-point displacement along bond',
     np.sqrt(weight @ z**2) * bohr * 1e9, 'nm')
show('contact averaged over that motion',
     A_u + weight @ (a2 * z**2 + a4 * z**4), 'MHz', '.1f')
show('first muon excitation along bond', (levels[1] - levels[0]) * hartree_eV,
     'eV', '.3f')
show('thermal energy at 300 K', sc.k * 300 / sc.e, 'eV')
mol_x = build((0.15, 0, 0))
E_x, _, spin_x = run(dft.UKS, mol_x, dm_u)
show('energy change, muon 0.015 nm sideways', (E_x - E0) * hartree_eV, 'eV')
show('contact, muon 0.015 nm sideways', to_MHz * contact_density(mol_x, spin_x),
     'MHz', '.1f')
print('ALL CHECKS PASSED')
```

Printed output:

```
dipolar constant C: 0.25169 MHz nm^3
free muonium contact coupling: 4464.2 MHz
model hopping t: -4.000 eV
model direct hopping size tau: 0.500 eV
model muon level e_s - e_h: -2.000 eV
model hybrid repulsion U_h: 8.000 eV
model muon repulsion U_s: 12.000 eV
model hybrid-hybrid V_hh: 4.000 eV
model hybrid-muon V_hs: 6.000 eV
model muon-hybrid exchange K_su: 1.000 eV
model exchange K_gu: 2.000 eV
model bonding-antibonding gap Delta: 11.413 eV
model muon spin, first order: -0.0431 (fraction)
model muon spin, exact diagonalization: -0.0473 (fraction)
model contact, first order: -192.2 MHz
model contact, exact diagonalization: -211.0 MHz
muon spin at very strong repulsion: -0.3333 (fraction)
Si-muon distance: 0.160 nm
Slater exponent of Si shell: 1.3833 1/bohr
spin fraction enclosed within R: 0.7292 (fraction)
T, point spins on Si: 61.4 MHz
T, spherical clouds: 25.8 MHz
free-atom density in basis / exact: 0.9633 (ratio)
cluster contact, restricted B3LYP: -0.000 MHz
cluster T, restricted B3LYP: 100.0 MHz
cluster contact A_s, unrestricted B3LYP: -310.8 MHz
cluster T, unrestricted B3LYP: 112.6 MHz
cluster T by real-space quadrature: 112.6 MHz
cluster A_par: -85.5 MHz
cluster A_perp: -423.4 MHz
contact relative to free muonium: -6.96 %
anisotropy 3T / |A_s|: 1.09 (ratio)
Mulliken spin on each Si: 0.523 (fraction)
Mulliken spin on muon: -0.069 (fraction)
cluster contact with PBE: -243.6 MHz
cluster T with PBE: 105.7 MHz
energy rise, muon 0.015 nm along bond: 0.082 eV
contact, muon 0.015 nm along bond: -198.5 MHz
energy rise, muon 0.030 nm along bond: 0.498 eV
contact, muon 0.030 nm along bond: 42.4 MHz
muon rms zero-point displacement along bond: 0.0154 nm
contact averaged over that motion: -207.6 MHz
first muon excitation along bond: 0.769 eV
thermal energy at 300 K: 0.0259 eV
energy change, muon 0.015 nm sideways: 0.0224 eV
contact, muon 0.015 nm sideways: -314.2 MHz
ALL CHECKS PASSED
```
